What sets the grain size when particles pin the boundaries?

A model wiring-metal layer is annealed. It holds spherical TiN particles of assumed radius r = 10 nm at an assumed volume fraction f = 0.01. Its grain boundaries have an assumed energy γ = 0.5 J/m². One condition at a time is changed before growth begins. How does the grain radius R at which growth stops respond?

Premises: the grains start smaller than every limit found below, and the layer surfaces play no part. R is also the boundary's radius of curvature. The particle–metal interface energy is the same in every grain, so a boundary meets a particle at right angles. Each particle met pulls back with its maximum force.

**Build the result**

A boundary meets a sphere in a circle of radius r cos θ and pulls at angle θ to the plane of that circle. The force is F = 2πr cos θ · γ sin θ.

Pause: which θ gives the largest force?

Since F = πrγ sin 2θ, it is 45°, and F = πrγ.

Let the particles lie at random, 3f/(4πr³) per volume. A flat boundary meets those with centres within r on either side, 3f/(2πr²) per area. The pinning pressure is therefore

P = 3fγ/(2r) = 0.750 MPa.

Curvature drives the boundary with 2γ/R, the energy released per volume swept by a shrinking spherical boundary. Growth stops when the two pressures balance:

R = 4r/(3f) = 1330 nm.

**Change 1: γ rises by a factor of 1.2**

Predict: does R fall, because pinning is stronger?

Reasoning: drive and pinning both scale with γ, so R stays put.
Calculation: P rises to 0.900 MPa, and R remains 1330 nm.

**Change 2: the particles coarsen to 2r at fixed f**

Predict the sign, then the factor.

Reasoning: P varies as 1/r, so pinning halves and R doubles.
Calculation: R = 2670 nm.

**Change 3: every particle loses half its volume**

Predict: smaller particles, so smaller grains?

Reasoning: the number of particles is fixed, so f halves while r falls only by the factor 2^(1/3). The loss of f wins, and R grows by 2/2^(1/3) = 2^(2/3).
Calculation: R = 2120 nm, a factor of 1.59.

**Change 4: all particles sit on boundaries**

Predict the sign before reading on.

Reasoning: no particle is idle inside a grain, so pinning strengthens and R falls.
Calculation: count grains as spheres whose surface is shared by two. The boundary area per volume is 3/(2R), which gives fR/(2πr³) particles per area and P = fRγ/(2r²). Balance with 2γ/R gives R = 2r/f^(1/2) = 200 nm.

**Change 5: all particles sit on grain corners**

Take as a further premise that growth stops when each corner holds one particle. Grains shaped as truncated octahedra have 24 corners, each shared by four grains, hence 6 per grain.

Predict the power of f.

Reasoning: corners per volume vary as 1/R³ and particles per volume as f/r³, so R varies as r/f^(1/3).
Calculation: with grain volume 4πR³/3, R = r(6/f)^(1/3) = 84.3 nm.

**Last check**

Halve f at fixed r. By what factor does R grow in each arrangement?

Answer: 2 for random particles, 2^(1/2) on boundaries and 2^(1/3) on corners.